# Option: Milne normalisation of a continuum orbital in a Coulomb tail

## Form of the answer

A radial orbital normalised per unit energy obeys $\int_0^\infty u_E u_{E'}\,dr=\delta(E-E')$, so $u_E^2$ has the dimension (energy × length)$^{-1}$. The ratio $m/\hbar^2$ has the dimension (energy × length²)$^{-1}$, and one factor of length is missing. Hence

$$u_E=c\,\sqrt{m/\hbar^2}\;y(r)\,\sin[\phi(r)+\delta],$$

with $c$ a pure number and $y^2$ a length. In a Coulomb tail the available lengths are $1/k$, $r$ and the Bohr radius divided by $Z$, so $y=k^{-1/2}f(kr,\eta,l)$ with $\eta=-Z/k$ in atomic units.

A symmetry fixes the rest. The inner potential can act on the tail only by selecting one member of the two-dimensional space of tail solutions. If $y\sin\phi$ and $y\cos\phi$ span that space, a shift $\delta$ rotates the pair and leaves the sum of their squares, $y^2$, unchanged. The amplitude and phase therefore belong to the tail alone, and the inner region supplies only $\delta$ and a scale. The option computes $y$ and $\phi$, and extracts the scale and $\delta$ from $u$ and $u'$ at one radius $r_0$. Its settings are $r_0$, the polynomial degree $N$ and the Newton threshold.

## Conventions and reference functions

The algebra is in atomic units and primes are $d/dr$. The potential is local, real and central, $V=-Z/r+V_s$, with $Z>0$ attractive and $V_s$ negligible for $r\ge r_0$. With $E=k^2/2>0$ and $L=l(l+1)$,

$$u''+(Q-2V_s)u=0,\qquad Q=k^2+\frac{2Z}{r}-\frac{L}{r^2}.$$

Define $\theta=kr+(Z/k)\ln 2kr-l\pi/2+\sigma_l$ with $\sigma_l$ a constant, so that $\theta'=k+Z/kr$ and $\theta''=\eta/r^2$. For $V_s=0$, put $u=e^{i\theta}h$. Then $h''+2i\theta'h'+qh=0$ with $q=Q-\theta'^2+i\theta''=-(L+\eta^2-i\eta)/r^2$, since the terms $k^2$ and $2Z/r$ cancel. Written as $(e^{2i\theta}h')'=-q\,e^{2i\theta}h$ and integrated twice from infinity, this is an integral equation whose kernel is $q$ times a bounded oscillating integral. Because $|q|$ is integrable, iteration converges at large $r$ to a solution with $h=1+O(1/r)$, $h'=O(1/r^2)$. The Coulomb functions are defined by $G+iF=e^{i\theta}h$. Their Wronskian $F'G-FG'=\mathrm{Im}[(G-iF)(G+iF)']$ is constant and equals its limit, $k$.

The constant $\sigma_l$ is chosen to make $F$ regular at the origin. Putting $u=r^{l+1}e^{ikr}f$, $z=-2ikr$, $\mu=l+1+i\eta$, $\nu=2l+2$ turns the equation into $zf_{zz}+(\nu-z)f_z-\mu f=0$. It is solved by $f=\int_0^1e^{zt}t^{\mu-1}(1-t)^{\nu-\mu-1}dt$, because the operator turns the integrand into $-\frac{d}{dt}[e^{zt}t^{\mu}(1-t)^{\nu-\mu}]$, which vanishes at both ends. The substitution $t\to1-t$ shows that this $u$ is real, and $f(0)=|\Gamma(\mu)|^2/\Gamma(\nu)>0$. At large $r$ the end $t=0$ contributes $\Gamma(\mu)(2ikr)^{-\mu}$ to $f$, which gives $u$ a term of phase $kr-\eta\ln2kr+\arg\Gamma(\mu)-(l+1)\pi/2$, and the end $t=1$ contributes the complex conjugate. The sum is a positive multiple of $\sin\theta$ if

$$\sigma_l=\mathrm{Im}\ln\Gamma(l+1+i\eta),$$

taken here on the branch that is continuous from $\sigma_l=0$ at $\eta=0$. With this choice $F$ is regular and positive near the origin.

## Milne's equation and the choice of solution

Insert $u=y\sin\phi$ into $u''+Qu=0$:

$$(y''-y\phi'^2+Qy)\sin\phi+(2y'\phi'+y\phi'')\cos\phi=0.$$

Requiring that $y\cos\phi$ be a solution as well makes both brackets vanish. The second, multiplied by $y$, is $(y^2\phi')'=0$. The constant $y^2\phi'$ is the Wronskian of the pair and is set to 1. The first bracket then gives Milne's equation,

$$y''+Qy=y^{-3},\qquad \phi'=w\equiv y^{-2}.$$

The pair $F/\sqrt k$, $G/\sqrt k$ has unit Wronskian. Writing it in polar form gives the solution

$$y^2=\frac{F^2+G^2}{k}=\frac{|h|^2}{k},\qquad F=\sqrt k\,y\sin\phi,\quad G=\sqrt k\,y\cos\phi,$$

with $y\to k^{-1/2}$ and $\phi-\theta=\arg h\to0$.

Milne's equation is of second order, so this is one member of a two-parameter family. Let $Y$ be any positive solution and $\Phi'=Y^{-2}$. By the identity above, $Y\sin\Phi$ and $Y\cos\Phi$ solve the linear equation with unit Wronskian, so they follow from $y\sin\phi$, $y\cos\phi$ by a constant matrix $M$ with $\det M=1$. Summing squares, with $a,b,c_0$ the elements of $M^TM$,

$$\frac{Y^2}{y^2}=a\sin^2\phi+2b\sin\phi\cos\phi+c_0\cos^2\phi=\alpha+\beta\cos2\phi+\gamma\sin2\phi,$$

where $\alpha=(a+c_0)/2$, $\beta=(c_0-a)/2$, $\gamma=b$, and $\alpha^2-\beta^2-\gamma^2=ac_0-b^2=(\det M)^2=1$. Since $\phi\to\infty$, $Y$ has a limit at infinity only if $\beta=\gamma=0$, and then $\alpha=1$. "Smooth amplitude" means this unique solution. Every other one carries a ripple at twice the phase, whose relative size neither grows nor decays with $r$.

As an instance, start at $r_0$ with $Y=(1+\epsilon)y$, $Y'=(1+\epsilon)y'$, and measure the phase from $r_0$, $\chi=\phi-\phi(r_0)$. The ratio $Y/y$ has zero slope at $\chi=0$, so $\gamma=0$, $\alpha+\beta=\kappa\equiv(1+\epsilon)^2$, and $\alpha-\beta=1/\kappa$:

$$Y^2/y^2=\kappa\cos^2\chi+\kappa^{-1}\sin^2\chi.$$

Direct integration of the nonlinear equation with $\epsilon=0.05$ gives a ratio between 0.9070 and 1.1025 and follows this law to $7\times10^{-11}$ in the ratio. A rippled $Y$ has no limit to compare with $k^{-1/2}$, and in general it gives a wrong normalisation. In the instance above, with $\Phi(r_0)=0$, values and slopes at $r_0$ give $Y\sin\Phi=\kappa^{-1/2}y\sin\chi$ and $Y\cos\Phi=\kappa^{1/2}y\cos\chi$. A solution $By\sin(\chi+\delta')$ then has squared amplitude $B^2(\kappa\cos^2\delta'+\kappa^{-1}\sin^2\delta')$ with respect to $Y$, which is the same at every radius and equals $B^2$ only for special values of $\delta'$.

## Expansions at large radius

With $A=y^2$, $A'=2yy'$ and $A''=2y'^2-2QA+2/A$, so that $2AA''-A'^2+4QA^2=4$. Differentiating gives $2AA'''+8QAA'+4Q'A^2=0$, and division by $2A$ leaves a linear equation,

$$A'''+4QA'+2Q'A=0.$$

Repeated iteration of the integral equation gives $h$, and so $A$, an asymptotic series $A\sim\sum a_nr^{-n}$ with $a_0=1/k$. Collect the power $r^{-m-2}$, using $Q'=-2Z/r^2+2L/r^3$. The term $A'''$ gives $-(m-1)m(m+1)a_{m-1}$, the term $4QA'$ gives $-4k^2(m+1)a_{m+1}-8Zm\,a_m+4L(m-1)a_{m-1}$, and $2Q'A$ gives $-4Za_m+4La_{m-1}$. With $4L+1=(2l+1)^2$,

$$4k^2(m+1)a_{m+1}=-4Z(2m+1)a_m+m[(2l+1)^2-m^2]a_{m-1}.$$

Thus $a_1=-Z/k^3$ and $a_2=3Z^2/2k^5+L/2k^3$. For $Z=0$ the series terminates: $l=0$ gives $y^2=1/k$ and $l=1$ gives $y^2=(1+1/k^2r^2)/k$. Unless it terminates it diverges, because at large $m$ the recurrence becomes $a_{m+1}\approx-(m/2k)^2a_{m-1}$ and the terms grow once $m$ exceeds about $2kr$. Before that, the terms of highest order in $Z$ reproduce the expansion of $(k^2+2Z/r)^{-1/2}$, whose ratio is $2Z/k^2r$. In the example below $2kr_0=11.6$ and $2Z/k^2r_0=0.90$, and the smallest term, $1.1\times10^{-3}$ of the first, is at $n=12$. The series is therefore not used to compute $y(r_0)$. It supplies one coefficient. Inverting, $w=1/A=1/a_0-a_1/a_0^2r+(a_1^2/a_0^3-a_2/a_0^2)/r^2+\dots$, so

$$w=k+\frac{Z}{kr}+\frac{b_2}{r^2}+\dots,\qquad b_2=\frac{Z^2}{k^3}-\frac{3Z^2}{2k^3}-\frac{L}{2k}=-\frac{L+\eta^2}{2k}.$$

Dividing Milne's equation by $y$ gives $w^2=Q+y''/y$. Dropping $y''$ gives the WKB amplitude $y_0=Q^{-1/4}$ (WKB0), and inserting it once gives $y_1=(Q+y_0''/y_0)^{-1/4}$ (WKB1). Both require $Q>0$.

## Algorithm for the amplitude

Set $x=1/r$, $x_0=1/r_0$. Then $d/dr=-x^2d/dx$ and $y''=x^2(x^2y_x)_x$, so

$$x^4y_{xx}+2x^3y_x+(k^2+2Zx-Lx^2)\,y-y^{-3}=0,\qquad0\le x\le x_0.$$

At $x=0$ the derivative terms vanish for any function with bounded derivatives, which leaves $k^2y=y^{-3}$, that is $y=k^{-1/2}$. No boundary condition has to be added.

The unknown is a polynomial of degree $N$, given by its values $y_j$ at $x_j=x_0[1-\cos(\pi j/N)]/2$, $j=0,\dots,N$. The matrix $D$ maps these values to the values of the derivative, and $D^2$ is exact for the second derivative since differentiation lowers the degree. The equation is imposed at all $N+1$ nodes. With $K=\mathrm{diag}(x^4)D^2+\mathrm{diag}(2x^3)D$, and since $-y^{-3}$ varies as $+3y^{-4}\Delta y$, a Newton step solves

$$[K+\mathrm{diag}(Q+3y^{-4})]\,\Delta y=-(Ky+Qy-y^{-3}),$$

starting from $y=Q^{-1/4}$. The slope needed for matching is $y'=-x^2y_x$.

The null solutions of the continuous linearised operator are the neighbouring Milne solutions, $y\cos2\phi$ and $y\sin2\phi$ by the family above. They oscillate without end and with undiminished size as $x\to0$, so no polynomial of fixed degree follows them. This is the reason to expect that collocation selects the smooth solution. It is not a proof that the Jacobian is invertible or that the scheme converges; both are established here only numerically, by comparison with independently computed $F$ and $G$.

## The phase

Since $\phi'-\theta'=w-k-Z/kr=O(r^{-2})$ and $\phi-\theta\to0$, integration from infinity with $dr=-dx/x^2$ gives

$$\phi=\theta-\int_0^xg\,dx',\qquad g=\frac{w-k-Zx/k}{x^2},\qquad g(0)=b_2.$$

The values $g_j$ are formed at the nodes, $b_2$ replaces the indeterminate value at $x=0$, and the interpolating polynomial is integrated exactly. To leading order $\phi-\theta=-b_2/r>0$.

The smooth solution extends to the origin, where $\tan\phi=F/G\propto r^{2l+1}\to0$, because $G$ is independent of $F$ and behaves as $r^{-l}$. So $\phi(0^+)$ is a multiple of $\pi$. It equals $\phi(r_0)-\int_0^{r_0}w\,dr$, which is continuous in $\eta$ on the chosen branch of $\sigma_l$, so the multiple can be found at $\eta=0$. There $\phi=kr$ for $l=0$. For higher $l$, let $\rho=kr$, $n=l+1$, $H_l=G+iF$ and $v=nH_l/\rho-\partial_\rho H_l$. The radial equation gives $\partial_\rho v=H_l-nv/\rho$, and then $\partial_\rho^2v=[n(n+1)/\rho^2-1]v$. As $v\to-ie^{i\theta_l}=e^{i\theta_{l+1}}$, $v=H_{l+1}$. The ratio $H_{l+1}/H_l=n/\rho-y'/ky-iw/k$ has a negative imaginary part everywhere, so $\phi_{l+1}-\phi_l$ stays in $(-\pi,0)$, starting from $-\pi/2$ at infinity. At the origin the ratio tends to $(2l+1)/\rho>0$, so the difference tends to 0. Hence $\phi(0^+)=0$ for all $l$ and $\eta$, and $\phi(r)$ counts the nodes of $F$ below $r$.

## Matching

For a regular solution $u$ of any scale, positive near the origin, define

$$s=\frac uy,\qquad p=yu'-uy',\qquad s=C\sin\psi,\quad p=C\cos\psi,\quad C>0.$$

Directly, $s'=p/y^2$. From the two differential equations,

$$p'=yu''-uy''=-(Q-2V_s)uy+u(Qy-y^{-3})=2V_suy-\frac{s}{y^2}.$$

In $(C^2)'=2ss'+2pp'$ the terms in $sp/y^2$ cancel, and $\psi'=(ps'-sp')/C^2$. Using $u=sy$,

$$(C^2)'=4V_suyp=2V_sy^2C^2\sin2\psi,\qquad\psi'=w-2V_sy^2\sin^2\psi.$$

Where $V_s=0$, both $C$ and $\delta=\psi-\phi$ are constant and $u=Cy\sin(\phi+\delta)$ exactly. No asymptotic region has to be reached.

The matching gives $\psi$ modulo $2\pi$. The option fixes it fully by continuation from the origin, where $s/p\propto r^{2l+1}$ gives $\psi(0^+)=0$ for a $V_s$ no more singular than $1/r$. At a node of $u$, $\psi'=w>0$, so $\psi$ passes each multiple of $\pi$ upward and once. With $n_u$ nodes below $r_0$, $\psi=n_u\pi+(\psi\bmod\pi)$. In this convention $\delta=-2\int_0^{\infty}V_sy^2\sin^2\psi\,dr$, positive for an attractive $V_s$.

## The constant $c$

For two energies, $(u_1'u_2-u_1u_2')'=-2(E_1-E_2)u_1u_2$, and the bracket vanishes at the origin, so

$$\int_0^Ru_1u_2\,dr=-\frac{u_1'u_2-u_1u_2'}{2(E_1-E_2)}\bigg|_R.$$

Insert $u_i=cy_i\sin\psi_i$, $u_i'=c(y_i'\sin\psi_i+\cos\psi_i/y_i)$ and convert products to sums. With $\lambda=y_2/y_1$,

$$\frac{u_1'u_2-u_1u_2'}{c^2}=-\frac{\lambda+\lambda^{-1}}2\sin(\psi_1-\psi_2)+\frac{\lambda-\lambda^{-1}}2\sin(\psi_1+\psi_2)+(y_1'y_2-y_1y_2')\sin\psi_1\sin\psi_2.$$

The coefficients of the last two terms vanish at $E_1=E_2$, so these terms stay finite after division by $E_1-E_2$. The third falls as $R^{-2}$ with $y'$. The second oscillates ever faster in energy as $R$ grows and integrates to zero against a smooth function of energy. In the first, $\psi_1-\psi_2\approx(E_1-E_2)T$ near $E_1=E_2$, with $T=\partial\psi/\partial E\approx R/k\to\infty$, and $\sin(\varepsilon T)/\varepsilon\to\pi\delta(\varepsilon)$ because $\int\sin(\varepsilon T)\,d\varepsilon/\varepsilon=\pi$ and the weight gathers at $\varepsilon=0$, where $\lambda=1$. The integral tends to $(c^2\pi/2)\,\delta(E_1-E_2)$, so $c=\sqrt{2/\pi}$ and

$$u_E=\sqrt{2/\pi}\;\frac uC=\sqrt{2/\pi}\;y\sin(\phi+\delta),$$

with the prefactor $\sqrt{2m/\pi\hbar^2}=0.289044$ eV$^{-1/2}$ Å$^{-1}$ in laboratory units. In the WKB regime the average of $u_E^2$ over an oscillation is $1/\pi\sqrt Q$, proportional to the classical time spent per unit length: the electron is faster in an attractive tail and its envelope is lower there. The constant is tested through the consequence $\int\Phi^2dr=\int g_E^2\,dE$ for $\Phi=\int g_Eu_E\,dE$. For a Gaussian $g_E$ of unit height centred at 4.0 eV with width 0.5 eV, both sides give 0.8862269 eV.

## Worked example

The model has round parameters: $V_s=-N_ce^{-r/a}/r$ with $Z=1$, $N_c=10$, $a=0.25$ Å, and $l=1$, $E=2$ eV, $r_0=8$ Å, $N=32$. Intermediate values carry extra digits so that the arithmetic can be followed.

Here $k=0.724525$ Å$^{-1}$, $\eta=-2.608227$, $kr_0=5.796202$ and $Q(r_0)=0.966118$ Å$^{-2}$. Newton's method takes three steps, of largest relative size $5.6\times10^{-4}$, $4.4\times10^{-7}$ and $2.6\times10^{-13}$, each of the order of the square of the one before. It gives $y(r_0)=1.009217$ Å$^{1/2}$ and $y'(r_0)=0.013263$ Å$^{-1/2}$, against $y(\infty)=1.174825$ Å$^{1/2}$.

With $\sigma_1=-1.850167$ rad,

$$\theta(r_0)=5.796202+2.608227\ln(11.592404)-\pi/2-1.850167=8.766307.$$

The coefficient $b_2=-(2+2.608227^2)/(2\times0.724525)=-6.0749$ Å gives the leading estimate $6.0749/8=0.76$ rad for $\phi-\theta$. The full integral is 0.641482 rad, so $\phi(r_0)=9.407789$ rad, just below $3\pi$: $F$ has two nodes inside $r_0$.

The orbital integrated outward from $u\to(r/\text{Å})^2$ has $u(r_0)=-3.685296\times10^{-3}$ and $u'(r_0)=1.698730\times10^{-2}$ Å$^{-1}$. Then, in Å$^{-1/2}$,

$$s=\frac{-3.685296\times10^{-3}}{1.009217}=-3.651639\times10^{-3},$$

$$p=1.009217\times1.698730\times10^{-2}+3.685296\times10^{-3}\times0.013263=1.719275\times10^{-2},$$

$$C=\sqrt{s^2+p^2}=1.757627\times10^{-2}.$$

Matching $u$ to $F$ and $G$ at two radii gives the same $C$ to the digits shown. The orbital has three nodes, and $\arctan(s/p)=-0.2093$, so $\psi=3\pi+(\pi-0.2093)=12.3571$ rad and $\delta=12.3571-9.4078=2.949$ rad $=0.939\pi$. The attractive core has drawn in nearly one extra half-wave.

The envelope at $r_0$ is $0.289044\times1.009217=0.2917$ eV$^{-1/2}$ Å$^{-1/2}$ (1.107 a.u.), against 0.3396 eV$^{-1/2}$ Å$^{-1/2}$ (1.289 a.u.) at infinity. The orbital there is $u_E(r_0)=0.2917\,s/C=-0.0606$ eV$^{-1/2}$ Å$^{-1/2}$ ($-0.2300$ a.u.), and at the origin $u_E/r^2\to0.289044/0.01757627=16.45$ eV$^{-1/2}$ Å$^{-5/2}$ (17.47 a.u.). The numerical check that follows lists these values and most of the comparisons quoted below.

Integrating Milne's equation inward from $r_0$ leaves $\phi=2.4\times10^{-9}$ rad at $5.3\times10^{-4}$ Å, a small value, as expected from $\phi\propto r^3$, although the power law itself is not tested; the test requires less than $10^{-7}$ rad. This confirms the constant in $\theta$. In this example $\sigma_1$ lies between $-\pi$ and $\pi$, where the continuous branch and the principal argument coincide, so the branch rule at larger $|\eta|$ rests on the continuity argument. A wrong branch would shift $\phi$ and $\delta$ by a multiple of $2\pi$ and leave $u_E$ unchanged.

## Settings

### Whether the option is needed

Let an approximate amplitude be $y(1+\epsilon(r))$. To first order in $\epsilon$, $s\to s(1-\epsilon)$ and $p\to p(1+\epsilon)-sy^2\epsilon'$, so

$$\frac{\Delta C}C=\epsilon\cos2\psi-\tfrac12y^2\epsilon'\sin2\psi.$$

The relative error of the normalisation is at most $[\epsilon^2+(y^2\epsilon'/2)^2]^{1/2}$ and depends on where in the oscillation $r_0$ falls. It is of the size of $\epsilon$ when the slope term is small, as in the example; near a radius where $\epsilon$ changes sign the slope term dominates. In the example, relative to the values from $F$ and $G$:

| amplitude | error of $y$ | error of $C$ |
|---|---|---|
| $k^{-1/2}$, $y'=0$ | $1.64\times10^{-1}$ | $1.49\times10^{-1}$ |
| WKB0 | $-5.58\times10^{-4}$ | $-4.85\times10^{-4}$ |
| WKB1 | $7.83\times10^{-6}$ | $6.69\times10^{-6}$ |

Here $\cos2\psi=(p^2-s^2)/C^2=0.914$, and the first term alone gives $-5.1\times10^{-4}$ for WKB0. The plane asymptote has $\epsilon\approx Z/2k^2r$ at large $r$, from $a_1$, so its error falls only as $1/r$. WKB1 suffices for this case if $10^{-5}$ in $C$ is acceptable.

### Matching radius $r_0$

The drift equations bound the error of matching where $V_s$ survives. Since $|\sin2\psi|\le1$ and $\sin^2\psi\le1$,

$$|\Delta\ln C|\le\int_{r_0}^\infty|V_s|y^2dr,\qquad|\Delta\delta|\le2\int_{r_0}^\infty|V_s|y^2dr.$$

In laboratory units each integral carries $m/\hbar^2=(\pi/2)(0.289044)^2=0.131$ eV$^{-1}$ Å$^{-2}$. In this model $\int|V_s|dr\le a|V_s(r_0)|$, and $y^2$ lies below $y(\infty)^2=1.38$ Å in the WKB estimate wherever $Q>k^2$. At 2 Å, where $V_s=-0.0242$ eV, the bound is $0.131\times0.0242\times0.25\times1.38=1.1\times10^{-3}$. The actual error of $C$ is $-3.0\times10^{-4}$ relative to its value at 8 Å, and the corresponding change of $C^2$, $6.0162\times10^{-4}$ of $C^2$, agrees with quadrature of $4V_suyp$. At 8 Å, $|V_s|=2.28\times10^{-13}$ eV and the bound is $1\times10^{-14}$. Choose the smallest $r_0$ for which the bound is below the wanted tolerance and $Q>0$ on all of $r\ge r_0$. Repeating the matching at larger radii is a direct diagnostic: in the example $C$ varies by $2.7\times10^{-11}$ of itself up to $2.9r_0$.

### Degree $N$

The error of $y(r_0)$ relative to $\sqrt{(F^2+G^2)/k}$ is $4.0\times10^{-4}$, $3.5\times10^{-5}$, $2.6\times10^{-8}$ and $1.3\times10^{-15}$ for $N=2,4,8,16$. At $N=2$ little is gained over WKB0.

The following rule is a conjecture. The WKB amplitude is singular where $Q=0$. For $L>0$ the negative root is $x=[Z-\sqrt{Z^2+Lk^2}]/L$. It lies near $x=-k^2/2Z$ when $L\ll\eta^2$ (exactly there for $L=0$), and that value is used here; for $L\gtrsim\eta^2$, as at high energy, the root lies closer to the interval. On the standard interval $[-1,1]$ this point lies at $-\tau$ with $\tau=1+k^2r_0/Z$, and a singularity there limits Chebyshev coefficients to a decay $\varrho^{-N}$ with $\varrho=\tau+\sqrt{\tau^2-1}$. In the example $k^2r_0/Z=2\times8/7.20=2.22$ and $\varrho=6.3$, against an observed factor of $(3.5\times10^{-5}/2.6\times10^{-8})^{1/4}\approx6$ per degree between $N=4$ and 8. The error at $N=16$ is at the level of rounding and does not give a rate. The rule cannot be exact, since the divergent series shows that $y$ is not analytic at $x=0$. For $Z>0$, $L\ll\eta^2$ and $r_0$ well outside any inner turning point, take $N\approx\ln(1/\text{tolerance})/\ln\varrho$ as a starting value.

A scan at $N=32$ over 0.5, 2 and 10 eV, $l=0,1,3$, $Z=1,2$ and one repulsive case (10 eV, $l=1$, $Z=-1$) has worst errors of $2.4\times10^{-11}$ relative in $y$ and $2.4\times10^{-11}$ rad in $\phi$ modulo $2\pi$. This is larger than the $N=16$ error of the example. The worst error in $y$ is truncation at 0.5 eV, $Z=2$, $l=3$ ($\varrho=2.073$, $\varrho^{-32}\approx7\times10^{-11}$): for $N$ from 40 to 64 it drops below $10^{-13}$, where rounding dominates. A degree well above the estimate is not expected to help. Confirm a setting by repeating the run with a different $N$.

### Newton threshold

The iteration stops when the largest relative step is below $10^{-10}$. With quadratic convergence the iteration error left after such a step is below rounding, so a tighter threshold gains nothing and may not be reachable.

### Limits of validity

If $Q\le0$ anywhere on $r\ge r_0$, as for high $l$ or a repulsive tail at low energy, the start $Q^{-1/4}$ does not exist and the option stops. Milne's equation itself remains valid there; move $r_0$ beyond the outer turning point.

As $E\to0$ with $Z>0$, $y(\infty)=k^{-1/2}$ diverges and $\varrho\to1$ as $1+\sqrt{2k^2r_0/Z}$, so the estimated $N$ grows as $1/k$. At $E=0$ the formulation in $x$ has no solution at $x=0$.

A further tail term such as a polarisation potential $-\alpha_d/2r^4$ decays too slowly to be left in $V_s$ without checking the bound. It can be moved into $Q$ as $+\alpha_dx^4$, which changes neither the equation at $x=0$ nor $b_2$, and the matching and the constant $c$ carry over. Then $y^2$ is no longer $(F^2+G^2)/k$ at finite $r$ and the result $\phi(0^+)=0$ does not apply. This extension is not covered by the numerical check.

The derivation assumes one channel and a real local potential without relativity. Exchange terms or channel couplings that reach beyond $r_0$ add terms to $p'$, and $C$ is then not constant.

## Table of computed values

```
Z = 1, Nc = 10, l = 1, a = 0.25 A, E = 2.0 eV, r0 = 8.0 A
bohr = 0.529177 A, hartree = 27.21139 eV
k = 0.724525 1/A, eta = -2.608227, k r0 = 5.796202
2Z/k^2 = 7.1998 A, Vs(r0) = -2.28e-13 eV
Q(r0) = 0.966118 1/A^2, b2 = -6.07491 A
sigma_l = -1.850167 rad
Newton relative steps (N=32): 5.6e-04, 4.4e-07, 2.6e-13
N = 2: relative error of y(r0) = 4.0e-04
N = 4: relative error of y(r0) = 3.5e-05
N = 8: relative error of y(r0) = 2.6e-08
N = 16: relative error of y(r0) = 1.3e-15
scan of 19 cases: worst y error 2.4e-11, worst phase error 2.4e-11 rad
1/r series at r0: smallest relative term 1.1e-03 at n = 12
y(inf) = 1.174825 A^1/2, y(r0) = 1.009217 A^1/2
y'(r0) = 0.013263 A^-1/2, w(r0) = 0.981817 1/A
theta(r0) = 8.766307 rad, phi - theta = 0.641482 rad
phi(r0) = 9.407789 rad, phi at 5.3e-04 A = 2.4e-09 rad
ripple, eps = 0.05: Y^2/y^2 from 0.9070 to 1.1025, law error 7.0e-11
raw u -> (r/A)^2: u(r0) = -3.685296e-03, u'(r0) = 1.698730e-02 1/A
s = -3.651639e-03 A^-1/2, p = 1.719275e-02 A^-1/2
C = 1.757627e-02 A^-1/2, from F,G matching 1.757627e-02 A^-1/2
relative spread of C up to 2.9 r0 = 2.7e-11
nodes of u below r0 = 3, phi + delta = 12.357087 rad
delta = 2.949297 rad, delta/pi = 0.938790, delta mod pi = 2.949297 rad
sqrt(2m/(pi hbar^2)) = 0.289044 eV^-1/2 A^-1
u_E(r0) = -0.060605 eV^-1/2 A^-1/2 = -0.229977 a.u.
envelope at r0 = 0.291708 eV^-1/2 A^-1/2 = 1.106940 a.u.
envelope at infinity = 0.339576 eV^-1/2 A^-1/2 = 1.288584 a.u.
u_E/r^2 at origin = 16.44512 eV^-1/2 A^-5/2 = 17.47492 a.u.
plane asymptote: y = 1.174825 A^1/2, rel. error y 1.64e-01, C 1.49e-01
WKB0: y = 1.008654 A^1/2, rel. error y -5.58e-04, C -4.85e-04
WKB1: y = 1.009225 A^1/2, rel. error y 7.83e-06, C 6.69e-06
matching at 2 A: Vs = -0.0242 eV, rel. error of C = -3.009e-04
relative drift of C^2: direct 6.0162e-04, from law 6.0162e-04
pure Coulomb u_E(2 A) = 0.108080 eV^-1/2 A^-1/2
packet: centre 4.0 eV, width 0.5 eV, 96 energies, R = 116.4 A
int Phi^2 dr = 0.8862269 eV, int g^2 dE = 0.8862269 eV
```
